# Extrapolating a Charged-Defect Formation Energy to Infinite Cell Size

**The problem**

The formation energy of a charged point defect in amorphous SiO2 is computed in a periodic cubic cell of edge \(L\), then in a cell of edge \(2L\). The larger cell is a \(2\times2\times2\) repetition of the same host network and contains one defect, so the defect keeps its local surroundings. The results are

\[
E(L)=5.0\ \text{eV},\qquad E(2L)=5.4\ \text{eV}.
\]

The charge state, the ionic positions near the defect, the Fermi level, the chemical potentials and the electronic-structure method are the same in both calculations. A uniform background charge neutralizes each cell, and the average electrostatic potential is set to zero. The energies are exercise data, not results for a particular defect.

In parts (a) to (c), assume that the cell size enters through an inverse-length term alone:

\[
E(L)=E_\infty+\frac{A}{L},
\]

where \(E_\infty\) and \(A\) do not depend on \(L\).

**(a) Find the formation energy in the limit of an infinite cell. Predict the energies for edges \(3L\) and \(4L\).**

*Model answer.* The two calculations give two equations:

\[
E(L)=E_\infty+\frac{A}{L},\qquad
E(2L)=E_\infty+\frac{A}{2L}.
\]

Doubling the second equation makes its size term equal to that of the first:

\[
2E(2L)=2E_\infty+\frac{A}{L}.
\]

Subtracting the first equation removes \(A\):

\[
E_\infty=2E(2L)-E(L)=2(5.4)-5.0=5.8\ \text{eV}.
\]

The value of \(L\) is not needed. To see why, subtract the original equations in the other order:

\[
E(2L)-E(L)=\frac{A}{2L}-\frac{A}{L}=-\frac{A}{2L}=0.4\ \text{eV}.
\]

The energy still missing from the doubled cell is \(E_\infty-E(2L)=-A/(2L)\), the same quantity. Doubling the edge removes half of the size error, so the gain of 0.4 eV must be added once more.

The size term is therefore \(A/L=-0.8\) eV in the small cell and \(-0.4\) eV in the doubled one. Substitution returns \(5.8-0.8=5.0\) eV and \(5.8-0.4=5.4\) eV. For the larger cells,

\[
E(3L)=5.8-\frac{0.8}{3}=5.533\ \text{eV},\qquad
E(4L)=5.8-\frac{0.8}{4}=5.600\ \text{eV}.
\]

Even at four times the original edge, with 64 times the volume, the model leaves an error of 0.2 eV. This slow approach is why extrapolation is useful.

**(b) Treat the defect as a point charge \(q\), in units of \(e\), in a uniform medium of relative permittivity \(\varepsilon\). Derive the inverse-length term and explain how its numerical constant can be calculated.**

*Model answer.* Let \(k=e^2/(4\pi\varepsilon_0)=1.4400\) eV nm. Periodic boundary conditions turn one defect into a cubic lattice of charges. Let \(w(0)\) be the potential energy of a unit test charge at one site, due to all the other point charges and the whole background. The site's own point-charge potential is omitted, because its self-energy is also present for an isolated defect and belongs to \(E_\infty\).

The electrostatic energy per cell is half the integral of charge density times potential. The uniform background contributes nothing to this integral, because the average potential is zero. What remains is \(\tfrac12 q\,w(0)\), where the factor one half prevents each pair from being counted twice.

Now measure all distances in units of \(L\). Each Coulomb potential acquires a factor \(1/L\), and the remaining geometry is the same for every cubic cell. Hence

\[
w(0)=-\frac{\alpha kq}{\varepsilon L},\qquad
E_{\text{image}}=-\frac{\alpha kq^2}{2\varepsilon L},
\]

where \(\alpha\) is a pure number.

To calculate \(\alpha\), take unit charge, unit edge and \(k/\varepsilon=1\). Build the crystal from neutral cells, each with a point charge at the centre of an oppositely charged uniform cube. For a block of \((2N+1)^3\) cells, the potential at the central site is

\[
S_N=\sum_{\mathbf n\ne0}\frac1{|\mathbf n|}-(2N+1)^2C,
\qquad
C=\int_{\text{unit cube}}\frac{d^3r}{r}.
\]

The sum runs over the integer lattice points in the block. The factor \((2N+1)^2\) appears because \(d^3r/r\) scales as length squared.

This stack does not yet have zero average potential. By periodicity, its average over one cell equals the integral over all space of the potential \(\phi\) of a single neutral cell. Since \(\nabla^2r^2=6\) and \(\nabla^2\phi=-4\pi\rho\), integrating by parts twice gives

\[
6\int\phi\,d^3r=\int r^2\nabla^2\phi\,d^3r=-4\pi\int\rho r^2\,d^3r .
\]

The surface terms vanish because a neutral cell of cubic symmetry has no dipole or quadrupole potential, and the next term falls as \(r^{-5}\). The point charge sits at \(r=0\) and contributes nothing on the right. The background contributes \(-3\times\tfrac1{12}=-\tfrac14\), since the mean of \(x^2\) across a unit edge is \(1/12\). The average potential is thus

\[
-\frac{2\pi}{3}\left(-\frac14\right)=\frac{\pi}{6}.
\]

Subtracting it gives

\[
-\alpha=\lim_{N\to\infty}S_N-\frac{\pi}{6},\qquad \alpha=2.8373 .
\]

Since \(\alpha\) is positive, the image energy is negative: the attraction between the charges and the background outweighs the repulsion among the charges and within the background. It depends on \(q^2\), so positive and negative defects have the same sign of correction. The computed energy therefore rises towards its limit as the cell grows, as the data do. For a neutral defect this term vanishes, and the rule in (a) has no such justification.

**(c) Suppose that \(L=1.2\) nm and \(q=+1\), and that the ions are frozen in the positions of the neutral defect. What permittivity does the slope imply? Is it reasonable for silica?**

*Model answer.* The coefficient is

\[
A=(-0.8\ \text{eV})(1.2\ \text{nm})=-0.960\ \text{eV nm}.
\]

Equating \(|A|\) to \(\alpha kq^2/(2\varepsilon)\) and solving for \(\varepsilon\),

\[
\varepsilon=\frac{\alpha kq^2}{2|A|}
=\frac{(2.8373)(1.4400)}{2(0.960)}=2.13 .
\]

With frozen ions, only the electrons can screen the charge. The relevant comparison is the electronic permittivity of silica, roughly 2.1, rather than its static permittivity, roughly 3.9. The slope is consistent with the stated calculation. Here the energies and the edge were chosen for the exercise, so the agreement is not evidence about silica. In a real calculation such agreement would support the electrostatic interpretation but would not prove it, since two energies cannot reveal whether other size terms are present.

For a rough silica density of 2.2 g/cm³, the cells contain roughly 110 and 900 atoms. The first is a practical size for a defect calculation; the second is costly, especially with a hybrid functional.

In a real oxide the ions respond after a charge is captured. At the same \(L\), the image term is about \(-0.81\) eV with the rough electronic permittivity and \(-0.44\) eV with the static one. Ionic screening thus reduces the size error by about 0.37 eV in this model. Relaxation also lowers the energy of the isolated charged defect, by an amount that requires a separate calculation. Close to a silicon interface the medium is no longer uniform, and the bulk formula cannot be used without modification. In an amorphous oxide, different sites also have different formation energies, so the extrapolated value describes one site.

**(d) A real defect charge has a finite width. Replace the point charge by a Gaussian of standard deviation \(\sigma\) along each axis, with \(\sigma\ll L\). Find the next size term and its effect on the two-cell extrapolation. Evaluate it for \(\sigma=0.15\) nm, and show how a third cell removes it.**

*Model answer.* Two changes occur, and they turn out to be equal.

First, the charge samples the potential \(w(\mathbf r)\) of its surroundings over a finite region. Near the site, the source of \(w\) is the uniform background of density \(-q/L^3\), so

\[
\nabla^2w=\frac{4\pi kq}{\varepsilon L^3}.
\]

The average of \(w\) over a sphere of radius \(r\) about the site is then

\[
\overline{w}(r)=w(0)+\frac{2\pi kq}{3\varepsilon L^3}r^2,
\]

because \(\nabla^2r^2=6\). For the Gaussian, \(\langle r^2\rangle=3\sigma^2\), and the mean potential rises by \(2\pi kq\sigma^2/(\varepsilon L^3)\).

Second, the zero of potential moves. Replacing a point charge by a Gaussian changes the potential near each site. The integral formula from (b), applied to the neutral difference between the two densities, gives

\[
\int\Delta\phi\,d^3r=-\frac{2\pi k}{3\varepsilon}(3q\sigma^2)
=-\frac{2\pi kq\sigma^2}{\varepsilon}.
\]

Dividing by \(L^3\) gives the change of the cell average. To restore a zero average, the constant \(+2\pi kq\sigma^2/(\varepsilon L^3)\) must be added everywhere.

Adding both shifts and multiplying by \(q/2\),

\[
E(L)=E_\infty+\frac{A}{L}+\frac{B}{L^3},\qquad
B=\frac{2\pi kq^2\sigma^2}{\varepsilon}.
\]

Here \(E_\infty\) includes the self-energy of the isolated Gaussian. The overlap of Gaussians in neighbouring cells has been neglected; it is exponentially small for \(\sigma\ll L\). In the small cell,

\[
\frac{B}{L^3}=\frac{2\pi(1.4400)(0.15)^2}{(2.13)(1.2)^3}=0.055\ \text{eV}.
\]

The two-cell rule now gives

\[
2E(2L)-E(L)
=E_\infty+\left(\frac{2}{8}-1\right)\frac{B}{L^3}
=E_\infty-\frac34\frac{B}{L^3},
\]

which lies 0.042 eV below the true limit of the model. This value keeps the permittivity 2.13 of the pure inverse-length fit, so this model does not pass through the data of (a). To reproduce those data, the gain \(E(2L)-E(L)=\frac{kq^2}{\varepsilon}\left[\frac{\alpha}{4L}-\frac{7\pi\sigma^2}{4L^3}\right]\) must equal 0.4 eV. That gives \(\varepsilon=1.87\), a bias of 0.047 eV and a limit of 5.847 eV. The width thus also changes the permittivity inferred in (c).

This result was tested against an explicit sum over reciprocal-lattice vectors \(\mathbf G\) for the periodic Gaussians,

\[
E(L)-E_\infty=\frac{kq^2}{\varepsilon}
\left[\frac{2\pi}{L^3}\sum_{\mathbf G\ne0}\frac{e^{-G^2\sigma^2}}{G^2}
-\frac{1}{2\sqrt\pi\,\sigma}\right].
\]

The last term subtracts the isolated self-energy. With \(E_\infty=5.8\) eV and the fitted permittivity as inputs, the sums give 5.0554, 5.4069 and 5.5354 eV for edges \(L\), \(2L\) and \(3L\). The two-cell rule returns 5.7585 eV, in agreement with the predicted bias. For a narrow charge, \(\sigma=0.03\) nm, it returns 5.7983 eV, so the inverse-length law is recovered as the width shrinks.

With three cells, seek weights that preserve \(E_\infty\) and cancel both size terms:

\[
\begin{aligned}
w_1+w_2+w_3&=1,\\
w_1+\frac{w_2}{2}+\frac{w_3}{3}&=0,\\
w_1+\frac{w_2}{8}+\frac{w_3}{27}&=0.
\end{aligned}
\]

Subtracting the third equation from the second gives \(\tfrac38w_2+\tfrac{8}{27}w_3=0\), so \(w_2=-\tfrac{64}{81}w_3\). The second equation then gives \(w_1=\tfrac{32}{81}w_3-\tfrac{27}{81}w_3=\tfrac{5}{81}w_3\). The first fixes \(w_3=\tfrac{81}{22}\), and therefore

\[
E_\infty=\frac{5E(L)-64E(2L)+81E(3L)}{22}.
\]

The three energies above give 5.800 eV, so the bias is removed.

Other contributions that scale as inverse volume behave in the same way. A potential-alignment shift can do so, as can an elastic interaction between images when the ions relax. Whatever their combined value in the small cell, the two-cell result is shifted by \(-\tfrac34\) of it. Their size must come from the actual defect calculation; the Gaussian estimate does not bound them.

**(e) How far can the answer to (a) be trusted if the two energies are rounded to 0.1 eV? What would follow if the size term were purely \(L^{-3}\)? Propose a calculation that distinguishes the two laws.**

*Model answer.* Each energy may be wrong by up to 0.05 eV. Since the weights are 2 and \(-1\), the extreme results are

\[
2(5.35)-5.05=5.65\ \text{eV},\qquad
2(5.45)-4.95=5.95\ \text{eV}.
\]

Rounding alone allows \(5.80\pm0.15\) eV: the largest input error is multiplied by three. The three-cell formula is more sensitive, with a factor \((5+64+81)/22\approx6.8\). It removes a systematic bias at the price of requiring better converged energies.

For a general power law \(E(L)=E_\infty+D/L^p\), with \(p>0\), the remaining error in the doubled cell is \(D/(2L)^p\). The gain is

\[
E(2L)-E(L)=\frac{D}{(2L)^p}(1-2^p).
\]

Solving for the remaining error and subtracting it from \(E(2L)\),

\[
E_\infty=E(2L)+\frac{E(2L)-E(L)}{2^p-1}.
\]

For \(p=1\) the denominator is 1 and the result of (a) returns. For \(p=3\),

\[
E_\infty=5.4+\frac{0.4}{7}=5.457\ \text{eV}.
\]

The same two energies thus give limits 0.34 eV apart. The word "alone" in the inverse-length assumption carries this difference, and two data points fit either law perfectly.

A third cell of edge \(3L\) can decide between these two laws, although with \(L=1.2\) nm it would contain roughly 3100 atoms. The inverse-length law predicts 5.533 eV. The inverse-cube law has a size term of \(5.0-5.457=-0.457\) eV in the small cell, and predicts \(5.457-0.457/27=5.44\) eV. The predictions differ by about 0.09 eV. Errors in the first two energies shift the predictions themselves, so each of the three energies must be accurate to better than about 0.02 eV; values rounded to 0.1 eV need not settle the question. A third energy that rounds to 5.5 eV fits both laws within the rounding. One that rounds to 5.6 eV excludes the inverse-cube law, and one that rounds to 5.4 eV fits the inverse-length law only at the very edge of the rounding intervals.

Extrapolation addresses only the error of cell size, and removes it only if the assumed law holds. It does not correct the density functional, an inaccurate band edge or an unsuitable defect geometry. If the defect state is so extended that it overlaps its images, its charge distribution itself changes with \(L\), and neither law need hold. The program's numerical output lists the main values used here.

## Table of computed values

```
Given energy, small cell: 5.0 eV
Given energy, doubled cell: 5.4 eV
Gain on doubling: 0.4 eV
Extrapolated energy: 5.8 eV
Size term, small cell A/L: -0.8 eV
Size term, doubled cell A/(2L): -0.4 eV
Predicted energy, tripled edge: 5.533 eV
Predicted energy, quadrupled edge: 5.600 eV
Chosen small edge L: 1.2 nm
Doubled edge: 2.4 nm
Chosen defect charge: +1 e
Coefficient A: -0.960 eV nm
Coulomb constant k: 1.4400 eV nm
Cubic lattice constant alpha: 2.8373 (no unit)
Permittivity implied by slope: 2.13 (no unit)
Rough electronic permittivity: 2.1 (no unit)
Rough static permittivity: 3.9 (no unit)
Image term at L, electronic screening: -0.811 eV
Image term at L, static screening: -0.436 eV
Rough silica density: 2.2 g/cm3
Approximate atoms, small cell: 114
Approximate atoms, doubled cell: 914
Narrow charge width: 0.03 nm
Narrow charge, lattice sum at L: 5.0022 eV
Narrow charge, lattice sum at 2L: 5.4003 eV
Narrow charge, two-size limit: 5.7983 eV
Broad charge width: 0.15 nm
Broad charge, inverse-cube term at L: 0.0554 eV
Broad charge, lattice sum at L: 5.0554 eV
Broad charge, lattice sum at 2L: 5.4069 eV
Broad charge, lattice sum at 3L: 5.5354 eV
Broad charge, two-size limit: 5.7585 eV
Broad charge, two-size bias: -0.0415 eV
Broad charge, three-size limit: 5.8000 eV
Limit if term were purely inverse-cube: 5.457 eV
Rounding half-step of each input: 0.05 eV
Lowest limit within rounding: 5.65 eV
Highest limit within rounding: 5.95 eV
```
